# Electron density and hole-gas onset in a GaN-capped AlGaN/GaN transistor: verification in Python

```python
"""GaN cap / AlGaN barrier / GaN buffer with a pinned GaN surface.
Result under test (n, p = electron and hole sheet densities, K = e^2/eps0):
  before holes:  K*(sigma-n)*tb/eb - delta_e(n) = phi + K*n*tc/ec
  hole onset:    n* = sigma - eb*(Eg+delta_e+delta_h)/(K*tb)
                 t* = ec*(Eg+delta_h-phi)/(K*n*)
  after onset:   n = n*,  p = n*(1-t*/tc)  (leading order)
  a hole gas is possible at T=0 only if K*sigma*tb/eb > Eg.
sigma: polarisation sheet / e; tb, tc: barrier and cap thickness; eb, ec:
relative permittivities; phi: surface barrier; Eg: GaN gap;
delta_e: Fermi level above the channel edge; delta_h: valence edge at the
upper interface above the Fermi level when p reaches the threshold P0.
Internal units: nm, eV, nm^-2.  The check is a Schroedinger-Poisson solver.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

K = sc.e / sc.epsilon_0 * 1e9                  # eV nm
H = sc.hbar**2 / sc.m_e / sc.e * 1e18          # hbar^2/m0, eV nm^2
KB = sc.k / sc.e                               # eV/K
TEMP = 300.0
SIGMA, TB, PHI, EG = 0.16, 25.0, 0.9, 3.4
EC, EB = 10.0, 9.8
ME, MH = 0.2, 1.5
DEC, DEV = 0.4, 0.2                            # band offsets, solver only
P0 = 1e-3
AIRY = -ai_zeros(1)[0][0]
CM = 100.0                                     # nm^-2 -> 1e12 cm^-2


def delta_e(n):
    return (15*np.pi**2*K*n**2*(H/(2*ME))**1.5/(4*EC))**0.4


def hole_level(n):
    return AIRY*(H/(2*MH))**(1/3)*(K*n/EC)**(2/3)


def delta_h(n, temp=TEMP, bands=1):
    dos = bands*MH/(np.pi*H)
    if temp == 0:
        return hole_level(n) + P0/dos
    kt = KB*temp
    return hole_level(n) + kt*np.log(np.expm1(P0/(dos*kt)))


def density_no_holes(tc, phi=PHI):
    return brentq(lambda n: K*(SIGMA-n)*TB/EB - delta_e(n) - phi
                  - K*n*tc/EC, 1e-9, SIGMA)


def onset(temp=TEMP, bands=1, sigma=SIGMA, shift=0.0):
    n = brentq(lambda n: K*(sigma-n)*TB/EB - delta_e(n) - shift - EG
               - delta_h(n, temp, bands), 1e-6, sigma)
    return n, EC*(EG + delta_h(n, temp, bands) - PHI)/(K*n)


def model(tc):
    n_star, t_star = onset()
    if tc <= t_star:
        return density_no_holes(tc), 0.0
    return n_star, n_star*(1 - t_star/tc)


def solve_device(tc, tb=TB, phi=PHI, acceptors=0.0):
    """Self-consistent bands of the whole stack; returns n, p, delta_e."""
    h, kt = 0.2, KB*TEMP
    ic = round(tc/h)
    ib = ic + round(tb/h)
    last = ib + 250
    x = np.arange(last+1)*h
    cell = np.arange(last)
    eps = np.where((cell >= ic) & (cell < ib), EB, EC)
    inside = np.zeros(last+1)
    inside[ic+1:ib] = 1.0
    inside[[ic, ib]] = 0.5
    fixed = np.zeros(last+1)
    fixed[ic] -= SIGMA
    fixed[ib] += SIGMA
    fixed[ib+1:] -= acceptors*h
    # starting guess only: capacitive divider, capped at the gap
    ratio = tc/EC/(tb/EB)
    top = min(EG, phi + (K*SIGMA*tb/EB - phi)*ratio/(1+ratio))
    u = np.interp(x, [0, x[ic], x[ib]], [phi, top, -0.25])
    u[ib:] = -0.25 + 0.35*(1 - np.exp(-(x[ib:]-x[ib])/3))
    de, dh = ME/(np.pi*H), MH/(np.pi*H)

    def states(edge, mass, count):
        diag = H/(mass*h*h) + edge[1:-1]
        off = np.full(len(diag)-1, -H/(2*mass*h*h))
        en, vec = eigh_tridiagonal(diag, off, select='i',
                                   select_range=(0, count-1))
        return en[:, None], np.pad(vec.T**2, ((0, 0), (0, 1)))

    right = np.append(eps[1:], 0.0)
    change = 1.0
    for _ in range(80):
        ee, we = states(u + DEC*inside, ME, 24)
        eh, wh = states(-(u - EG - DEV*inside), MH, 15)
        old = u[1:].copy()

        def charge(v):
            ae, ah = -(ee + v - old)/kt, -(eh - v + old)/kt
            n = (de*kt*np.logaddexp(0, ae)*we).sum(0)
            p = (dh*kt*np.logaddexp(0, ah)*wh).sum(0)
            slope = (de*expit(ae)*we).sum(0) + (dh*expit(ah)*wh).sum(0)
            return n, p, slope

        def residual(v):
            n, p, slope = charge(v)
            flux = eps*np.diff(np.append(phi, v))/h
            return (np.append(flux[1:], 0.0) - flux
                    - K*(fixed[1:] + p - n)), slope

        v = old.copy()
        res, slope = residual(v)
        for _ in range(60):
            band = np.zeros((3, last))
            band[0, 1:] = eps[1:]/h
            band[2, :-1] = eps[1:]/h
            band[1] = -(right + eps)/h - K*slope
            step = solve_banded((1, 1), band, -res)
            size = 1.0
            while size > 1e-3:
                trial, tslope = residual(v + size*step)
                if np.linalg.norm(trial) < np.linalg.norm(res):
                    break
                size /= 2
            v = v + size*step
            res, slope = trial, tslope
            if np.max(np.abs(size*step)) < 1e-7:
                break
        change = np.max(np.abs(v - old))
        u[1:] = old + 0.8*(v - old)
        if change < 1e-4:
            break
    assert change < 1e-3, "self-consistency not reached"
    n, p, _ = charge(v)
    return n.sum(), p.sum(), -u[ib]


n_star, t_star = onset()

# Thomas-Fermi closing energy: its differential equation must decay to zero
def tf_rhs(x, y):
    dens = (2*ME*max(y[0], 0.0)/H)**1.5/(3*np.pi**2)
    return [y[1], K*dens/EC]


start = [delta_e(n_star), -K*n_star/EC]
tail = solve_ivp(tf_rhs, (0, 20), start, rtol=1e-10, atol=1e-13).y[:, -1]
assert abs(tail[0]) < 0.02*start[0] and abs(tail[1]) < 0.02*abs(start[1])

# Airy level of the hole against diagonalisation of the triangular well
step_x = 0.02
grid = np.arange(1, 600)*step_x
level = eigh_tridiagonal(H/(MH*step_x**2) + K*n_star/EC*grid,
                         np.full(len(grid)-1, -H/(2*MH*step_x**2)),
                         select='i', select_range=(0, 0))[0][0]
assert abs(level/hole_level(n_star) - 1) < 2e-3

print("INPUT polarisation sheet: %.1f e12 cm^-2 = %.2f uC/cm2"
      % (SIGMA*CM, SIGMA*sc.e*1e20))
print("INPUT barrier %.0f nm, surface barrier %.1f eV, gap %.1f eV"
      % (TB, PHI, EG))
print("INPUT permittivity cap %.1f, barrier %.1f; masses e %.1f, h %.1f"
      % (EC, EB, ME, MH))
print("INPUT solver band offsets: conduction %.1f, valence %.1f eV"
      % (DEC, DEV))
print("INPUT temperature %.0f K, hole threshold %.1f e12 cm^-2"
      % (TEMP, P0*CM))
print("Polarisation energy drop e*sigma*tb/eps_b: %.3f eV" % (K*SIGMA*TB/EB))
print("delta_e at onset (Thomas-Fermi): %.3f eV" % delta_e(n_star))
print("hole level E_h at onset: Airy %.4f eV, diagonalised %.4f eV"
      % (hole_level(n_star), level))
print("delta_h at onset, 300 K: %.3f eV" % delta_h(n_star))
print("n* (saturation density): %.3f e12 cm^-2" % (n_star*CM))
print("t* (onset cap thickness): %.2f nm" % t_star)
print("n for vanishing GaN cap, same GaN surface barrier: %.3f e12 cm^-2" % (density_no_holes(0.0)*CM))

print("cap nm | n formula, n solver | p formula, p solver (e12 cm^-2)")
for tc in (2.0, 5.0, 10.0, 15.0, 25.0, 40.0):
    nf, pf = model(tc)
    nd, pd, dd = solve_device(tc)
    print("%5.1f | %7.3f %7.3f | %7.3f %9.3g"
          % (tc, nf*CM, nd*CM, pf*CM, pd*CM))
    assert abs(nf/nd - 1) < (0.04 if tc < t_star else 0.08)
    if tc == 10.0:
        n_ten, d_ten = nd, dd
    if tc == 40.0:
        # the formula freezes delta_h at its onset value
        assert abs(pf/pd - 1) < 0.20
        n_forty = nd
print("delta_e at 10 nm cap: solver %.3f eV, Thomas-Fermi %.3f eV"
      % (d_ten, delta_e(density_no_holes(10.0))))

# onset thickness from the solver, by bisection on its grid
lo, hi = round(0.7*t_star/0.2), round(1.4*t_star/0.2)
p_lo, p_hi = solve_device(lo*0.2)[1], solve_device(hi*0.2)[1]
assert p_lo < P0 < p_hi
while hi - lo > 1:
    mid = (lo + hi)//2
    p_mid = solve_device(mid*0.2)[1]
    if p_mid < P0:
        lo, p_lo = mid, p_mid
    else:
        hi, p_hi = mid, p_mid
t_solver = 0.2*(lo + np.log(P0/p_lo)/np.log(p_hi/p_lo))
print("onset cap thickness from solver: %.2f nm (formula/solver %.3f)"
      % (t_solver, t_star/t_solver))
assert abs(t_star/t_solver - 1) < 0.08

# limiting barrier thickness: one barrier on each side, very thick cap
tb_min = EB*EG/(K*SIGMA)
print("limiting barrier thickness at T=0: %.2f nm" % tb_min)
p_thin = solve_device(120.0, tb=10.0)[1]
p_thick = solve_device(120.0, tb=14.0)[1]
print("p at 120 nm cap: barrier 10 nm %.2e, 14 nm %.3f (e12 cm^-2)"
      % (p_thin*CM, p_thick*CM))
assert 10.0 < tb_min < 14.0 and p_thin < P0 < p_thick

# the surface barrier moves n before onset and hardly after it
low_phi = 0.5
before = solve_device(10.0, phi=low_phi)[0] - n_ten
after = solve_device(40.0, phi=low_phi)[0] - n_forty
print("n change, surface barrier %.1f -> %.1f eV (e12 cm^-2):"
      % (PHI, low_phi))
print("  cap 10 nm: %.3f ; cap 40 nm: %.3f" % (before*CM, after*CM))
assert before > 5*abs(after)

print("NEGLECTED EFFECTS, sized for this example")
print("t* at 0 K: %.2f nm; at 450 K, same gap: %.2f nm"
      % (onset(temp=0)[1], onset(temp=450.0)[1]))
print("t* with two equal valence bands: %.2f nm" % onset(bands=2)[1])
print("t* with sigma -10%%: %.2f nm, +10%%: %.2f nm"
      % (onset(sigma=0.9*SIGMA)[1], onset(sigma=1.1*SIGMA)[1]))
exchange = -2*np.sqrt(2*np.pi*n_star)/np.pi*K/(4*np.pi*EC)
print("2D exchange energy at Fermi edge: %.3f eV; t* with it: %.2f nm"
      % (exchange, onset(shift=exchange)[1]))
acc = 1e-4                                     # nm^-3
n_acc = solve_device(10.0, acceptors=acc)[0]
print("buffer acceptors %.0e cm^-3 over 50 nm (sheet %.2f e12 cm^-2):"
      % (acc*1e21, acc*50*CM))
print("  n at 10 nm cap changes by %.3f e12 cm^-2" % ((n_acc-n_ten)*CM))
f_cap = K*n_star/EC
print("field at onset: cap %.2f MV/cm, barrier %.2f MV/cm"
      % (10*f_cap, 10*K*(SIGMA-n_star)/EB))
# two-band decay constant through the cap gap, from interface to surface
action = 2*quad(lambda e: np.sqrt(2*ME/H*e*(1-e/EG)), 0, EG-PHI)[0]/f_cap
print("interband tunnelling through cap: exponent %.1f, factor 1e%.0f"
      % (action, -action/np.log(10)))
print("no test failed")
```

It prints:

```
INPUT polarisation sheet: 16.0 e12 cm^-2 = 2.56 uC/cm2
INPUT barrier 25 nm, surface barrier 0.9 eV, gap 3.4 eV
INPUT permittivity cap 10.0, barrier 9.8; masses e 0.2, h 1.5
INPUT solver band offsets: conduction 0.4, valence 0.2 eV
INPUT temperature 300 K, hole threshold 0.1 e12 cm^-2
Polarisation energy drop e*sigma*tb/eps_b: 7.386 eV
delta_e at onset (Thomas-Fermi): 0.262 eV
hole level E_h at onset: Airy 0.1886 eV, diagonalised 0.1886 eV
delta_h at onset, 300 K: 0.057 eV
n* (saturation density): 7.943 e12 cm^-2
t* (onset cap thickness): 17.79 nm
n for vanishing GaN cap, same GaN surface barrier: 13.198 e12 cm^-2
cap nm | n formula, n solver | p formula, p solver (e12 cm^-2)
  2.0 |  12.283  12.273 |   0.000  8.17e-37
  5.0 |  11.126  11.101 |   0.000  2.68e-27
 10.0 |   9.618   9.581 |   0.000  6.99e-15
 15.0 |   8.471   8.431 |   0.000  2.03e-05
 25.0 |   7.943   7.838 |   2.290      2.19
 40.0 |   7.943   7.817 |   4.410      4.31
delta_e at 10 nm cap: solver 0.334 eV, Thomas-Fermi 0.305 eV
onset cap thickness from solver: 17.55 nm (formula/solver 1.014)
limiting barrier thickness at T=0: 11.51 nm
p at 120 nm cap: barrier 10 nm 1.22e-10, 14 nm 1.265 (e12 cm^-2)
n change, surface barrier 0.9 -> 0.5 eV (e12 cm^-2):
  cap 10 nm: 0.604 ; cap 40 nm: 0.004
NEGLECTED EFFECTS, sized for this example
t* at 0 K: 19.31 nm; at 450 K, same gap: 16.90 nm
t* with two equal valence bands: 17.59 nm
t* with sigma -10%: 21.60 nm, +10%: 15.15 nm
2D exchange energy at Fermi edge: -0.065 eV; t* with it: 17.52 nm
buffer acceptors 1e+17 cm^-3 over 50 nm (sheet 0.50 e12 cm^-2):
  n at 10 nm cap changes by -0.499 e12 cm^-2
field at onset: cap 1.44 MV/cm, barrier 1.49 MV/cm
interband tunnelling through cap: exponent 61.9, factor 1e-27
no test failed
```
